# Why autoionization widths fall along a Rydberg series and with angular momentum: test program

```python
"""Autoionization widths along a Rydberg series and against l.

Result under test: Gamma = R_l / nu^3 with
R_l = 2 pi |<u_E|W|u_0>|^2, so Gamma / level spacing -> R_l.
nu: effective quantum number below the excited-core threshold
u_0: energy-normalized threshold function of the closed channel
u_E: energy-normalized continuum function of the open channel
W: coupling, g exp(-r) (l'=l) or d/r^2 (l'=l+1)
For W=1/r^2 the fall with l follows exp(-2S) where the barrier
action S is large.
Hartree atomic units; Gamma is a full width at half maximum.
"""
from functools import lru_cache
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import factorial, jv, roots_laguerre

CORE_GAP = 0.5        # excitation energy of the core
EXTRA = 4.0           # extra nuclear charge seen inside the core
LAM = 0.4             # exponent of the Laguerre basis
NBAS = 100
H = 0.001             # step of x, where r = x^2
X = H * np.arange(1, 24501)
R = X**2
DR = 2 * X * H        # quadrature weight for dr
NODES, WEIGHTS = roots_laguerre(140)
RQ = NODES / (2 * LAM)
WQ = WEIGHTS * np.exp(NODES) / (2 * LAM)


def short_range(r):
    return np.exp(-r)


def dipole(r):
    return 1 / r**2


def potential(r, extra):
    return -(1 + extra * np.exp(-2 * r)) / r


def basis(l, r):
    """Orthonormal Laguerre functions and their r derivatives."""
    x, al = 2 * LAM * r, 2 * l + 2
    phi = np.zeros((NBAS, len(r)))
    phi[0] = np.sqrt(2 * LAM / factorial(al)) * x**(l + 1)
    phi[0] *= np.exp(-x / 2)
    for k in range(NBAS - 1):
        val = (2 * k + 1 + al - x) * phi[k]
        if k > 0:
            val = val - np.sqrt(k * (k + al)) * phi[k - 1]
        phi[k + 1] = val / np.sqrt((k + 1) * (k + 1 + al))
    ks = np.arange(NBAS)[:, None]
    der = (l + 1 - x / 2 + ks) * phi
    der[1:] -= np.sqrt(ks[1:] * (ks[1:] + al)) * phi[:-1]
    return phi, der * 2 * LAM / x


def channel_hamiltonian(l, extra, theta=0.0):
    phi, der = basis(l, RQ)
    rot = np.exp(1j * theta) if theta else 1.0
    kin = (der * WQ) @ der.T
    kin = kin + l * (l + 1) * (phi * (WQ / RQ**2)) @ phi.T
    pot = (phi * (WQ * potential(RQ * rot, extra))) @ phi.T
    return 0.5 * kin / rot**2 + pot


@lru_cache(maxsize=None)
def bound_series(l, extra=EXTRA):
    energy, coef = eigh(channel_hamiltonian(l, extra))
    return energy, coef


@lru_cache(maxsize=None)
def grid_basis(l):
    return basis(l, R)[0]


def bound_function(l, n, extra=EXTRA):
    """Energy, nu and unit-normalized u on the grid."""
    energy, coef = bound_series(l, extra)
    e = energy[n - l - 1]
    u = coef[:, n - l - 1] @ grid_basis(l)
    return e, 1 / np.sqrt(-2 * e), u


@lru_cache(maxsize=None)
def continuum(l, energy, extra=EXTRA):
    """Energy-normalized regular function, Numerov in x = sqrt(r)."""
    q2 = 8 * X**2 * (energy - potential(R, extra))
    q2 = q2 - ((2 * l + 1)**2 - 0.25) / X**2
    a = (1 + H * H * q2 / 12).tolist()
    s = 5 * (l + 1)
    start = R[s:s + 2]
    start = start**(l + 1) * (1 - (1 + extra) * start / (l + 1))
    start = start / np.sqrt(2 * X[s:s + 2])
    w = [0.0] * len(X)
    w[s], w[s + 1] = float(start[0]), float(start[1])
    for j in range(s + 1, len(X) - 1):
        w[j + 1] = ((12 - 10 * a[j]) * w[j]
                    - a[j - 1] * w[j - 1]) / a[j + 1]
    w = np.array(w)

    def slope(f):
        return (f[-5] - 8 * f[-4] + 8 * f[-2] - f[-1]) / (12 * H)

    q = np.sqrt(q2[-5:])
    dw = slope(w) + slope(q) * w[-3] / (2 * q[2])
    amp2 = q[2] * w[-3]**2 + dw**2 / q[2]
    return w * np.sqrt(2 * X) * np.sqrt(2 / (np.pi * amp2))


def window(a, b):
    """Smooth cutoff: 1 below a, 0 above b."""
    t = np.clip((R - a) / (b - a), 0, 1)
    return np.cos(np.pi * t / 2)**2


def golden_width(u, l_open, energy, coupling, cut=1.0):
    ue = continuum(l_open, float(energy))
    return 2 * np.pi * np.sum(u * ue * coupling(R) * cut * DR)**2


def reduced_width(l, l_open, coupling):
    # the oscillating tail of the integral is ended smoothly
    return golden_width(continuum(l, 0.0), l_open, CORE_GAP,
                        coupling, window(300, 590))


def resonances(l, l_open, coupling, strength, theta=0.2):
    """nu and Gamma from the complex-scaled two-channel problem."""
    closed = channel_hamiltonian(l, EXTRA, theta)
    closed = closed + CORE_GAP * np.eye(NBAS)
    opened = channel_hamiltonian(l_open, EXTRA, theta)
    pa, pb = basis(l, RQ)[0], basis(l_open, RQ)[0]
    mix = (pa * (WQ * coupling(RQ * np.exp(1j * theta)))) @ pb.T
    mix = strength * mix
    e = np.linalg.eigvals(np.block([[closed, mix],
                                    [mix.T, opened]]))
    nu = 1 / np.sqrt(2 * (CORE_GAP - e))
    ok = (nu.real > 5) & (nu.real < 10) & (abs(nu.imag) < 0.5)
    order = np.argsort(nu.real[ok])
    return nu.real[ok][order], -2 * e.imag[ok][order]


def action(L, k):
    return (np.arctan(k * L) / k
            + 0.5 * L * np.log(1 + (k * L)**2) - L)


# The quadrature reproduces orthonormality of the basis.
phi_q = basis(0, RQ)[0]
assert np.allclose((phi_q * WQ) @ phi_q.T, np.eye(NBAS), atol=1e-7)

# Threshold functions of the pure Coulomb field.
for l in (0, 3):
    exact = np.sqrt(2 * R) * jv(2 * l + 1, np.sqrt(8 * R))
    err = abs(continuum(l, 0.0, 0.0) - exact)[R < 20].max()
    assert err < 1e-3, err

# Finite-n factor of the inner density, pure Coulomb, l=3, n=6.
_, nu_c, u_c = bound_function(3, 6, 0.0)
i0 = np.searchsorted(R, 1e-3)
inner = nu_c**3 * u_c[i0]**2
inner /= 2 * R[i0] * jv(7, np.sqrt(8 * R[i0]))**2
factor = np.prod([1 - s**2 / 36 for s in (1, 2, 3)])
assert abs(inner / factor - 1) < 2e-3, (inner, factor)

print("core gap", CORE_GAP, "Eh; extra core charge", EXTRA)
print(f"inner density factor l=3 n=6: {inner:.4f}, "
      f"product {factor:.4f}")

# The s series with short-range coupling.
g = 0.05
print(f"s series, W = g exp(-r), g = {g} Eh")
print(" n     nu      Gamma/Eh   Gamma*nu^3  Gamma/spacing")
ns = np.arange(5, 13)
nus, gammas, ratios = [], [], []
levels = bound_series(0)[0]
for n in ns:
    e, nu, u = bound_function(0, int(n))
    gam = g**2 * golden_width(u, 0, CORE_GAP + e, short_range)
    spacing = 0.5 * (levels[n] - levels[n - 2])
    nus.append(nu)
    gammas.append(gam)
    ratios.append(gam / spacing)
    print(f"{n:2d} {nu:8.4f} {gam:12.4e} {gam * nu**3:11.4e}"
          f" {gam / spacing:12.4e}")
nus, gammas = np.array(nus), np.array(gammas)
scaled = gammas * nus**3
r_s = g**2 * reduced_width(0, 0, short_range)
print(f"threshold limit R_0: {r_s:.4e}")
print(f"decay probability per orbit: {2 * np.pi * r_s:.4e}")
ev = physical_constants["Hartree energy in eV"][0]
print(f"Gamma at n=10: {gammas[5] * ev * 1e3:.4f} meV")
spread_nu = scaled[1:].max() / scaled[1:].min()
by_n = gammas * ns**3
spread_n = by_n[1:].max() / by_n[1:].min()
print(f"max/min for n=6..12: Gamma*nu^3 {spread_nu:.4f}, "
      f"Gamma*n^3 {spread_n:.4f}")
assert spread_nu < 1.10 and spread_nu < spread_n
assert abs(scaled[-1] / r_s - 1) < 0.03
assert abs(ratios[-1] / r_s - 1) < 0.06

# Inner density of a bound state against the threshold function.
inside = R < 1
_, nu12, u12 = bound_function(0, 12)
p_bound = nu12**3 * np.sum((u12**2 * DR)[inside])
p_thr = np.sum((continuum(0, 0.0)**2 * DR)[inside])
print(f"nu^3 P(r<1), s: n=12 {p_bound:.5f}, limit {p_thr:.5f}")
assert abs(p_bound / p_thr - 1) < 0.02

# Widths without the golden rule: complex scaling.
print("complex scaling against golden rule (Gamma in Eh)")
for l, lo, coup, c, tol in ((0, 0, short_range, g, 0.03),
                            (1, 2, dipole, 0.1, 0.05)):
    nu_x, gam_x = resonances(l, lo, coup, c)
    assert len(nu_x) >= 4
    for n in (7, 9):
        e, nu, u = bound_function(l, n)
        gold = c**2 * golden_width(u, lo, CORE_GAP + e, coup)
        j = np.argmin(abs(nu_x - nu))
        print(f" l={l} {coup.__name__} {c} n={n}: "
              f"{gam_x[j]:.4e} {gold:.4e}")
        assert abs(gam_x[j] / gold - 1) < tol

# Stronger coupling: the scaling stays, and the constant changes
# by less than 1%. The weak law printed here is the threshold limit,
# which lies slightly below the golden rule at these finite nu.
g_big = 0.3
nu_x, gam_x = resonances(0, 0, short_range, g_big)
strong = gam_x * nu_x**3
print(f"g={g_big}: Gamma*nu^3 from {strong.min():.4f} to "
      f"{strong.max():.4f}, weak law {r_s * (g_big / g)**2:.4f}")
assert len(strong) >= 4 and strong.max() / strong.min() < 1.15

# The dipole integral is formed well inside the orbit.
e, nu, u = bound_function(2, 10)
full = golden_width(u, 3, CORE_GAP + e, dipole)
near = golden_width(u, 3, CORE_GAP + e, dipole, window(20, 40))
print(f"d state n=10, W cut off at r=20..40: width ratio "
      f"{near / full:.5f}")
assert abs(near / full - 1) < 0.02

# Penetration and short-range reduced widths against l.
print("l  mu(n=10)  nu^3 P(r<1)  R_l for W=exp(-r)")
short = []
for l in range(5):
    mu = 10 - 1 / np.sqrt(-2 * bound_series(l)[0][9 - l])
    dens = np.sum((continuum(l, 0.0)**2 * DR)[inside])
    short.append(reduced_width(l, l, short_range))
    print(f"{l} {mu:9.5f} {dens:12.4e} {short[-1]:12.4e}")
assert short[1] > short[2]
assert short[2] > 3 * short[3] and short[3] > 3 * short[4]

# Barrier action: closed form against direct quadrature.
k = np.sqrt(2 * CORE_GAP)
L0 = 5.0
r_turn = (np.sqrt(1 + (k * L0)**2) - 1) / k**2


def barrier(r):
    k0 = (L0 / r)**2 - 2 / r
    return np.sqrt(max(k0, 0)) - np.sqrt(max(k0 - k**2, 0))


s_num = (quad(barrier, 1e-7, r_turn)[0]
         + quad(barrier, r_turn, L0**2 / 2)[0])
assert abs(s_num - action(L0, k)) < 1e-5
print(f"S at L=5: quadrature {s_num:.6f}, "
      f"formula {action(L0, k):.6f}")

# Dipole reduced widths against l and the semiclassical ratio.
print("l  R_l for W=1/r^2  R_(l+1)/R_l  exp(-2 dS)  1/(1+k^2L^2)")
dip = [reduced_width(l, l + 1, dipole) for l in range(1, 8)]
for l in range(1, 7):
    ratio = dip[l] / dip[l - 1]
    semi = np.exp(-2 * (action(l + 2, k) - action(l + 1, k)))
    mid = 1 / (1 + (k * (l + 1.5))**2)
    print(f"{l} {dip[l - 1]:13.4e} {ratio:13.5f} {semi:11.5f}"
          f" {mid:11.5f}")
    if l >= 3:
        # leading semiclassical exponent, prefactor left out
        assert abs(ratio / semi - 1) < 0.30, (l, ratio, semi)

print("PASS")
```

Running it gives:

```
core gap 0.5 Eh; extra core charge 4.0
inner density factor l=3 n=6: 0.6481, product 0.6481
s series, W = g exp(-r), g = 0.05 Eh
 n     nu      Gamma/Eh   Gamma*nu^3  Gamma/spacing
 5   4.2668   3.6983e-06  2.8729e-04   2.5609e-04
 6   5.2677   1.9520e-06  2.8533e-04   2.6490e-04
 7   6.2681   1.1542e-06  2.8425e-04   2.6984e-04
 8   7.2684   7.3857e-07  2.8360e-04   2.7289e-04
 9   8.2686   5.0091e-07  2.8318e-04   2.7490e-04
10   9.2687   3.5526e-07  2.8288e-04   2.7630e-04
11  10.2688   2.6105e-07  2.8267e-04   2.7731e-04
12  11.2689   1.9742e-07  2.8252e-04   2.7807e-04
threshold limit R_0: 2.8176e-04
decay probability per orbit: 1.7704e-03
Gamma at n=10: 0.0097 meV
max/min for n=6..12: Gamma*nu^3 1.0099, Gamma*n^3 1.2359
nu^3 P(r<1), s: n=12 0.10042, limit 0.10039
complex scaling against golden rule (Gamma in Eh)
 l=0 short_range 0.05 n=7: 1.1544e-06 1.1542e-06
 l=0 short_range 0.05 n=9: 5.0098e-07 5.0091e-07
 l=1 dipole 0.1 n=7: 2.4186e-05 2.4168e-05
 l=1 dipole 0.1 n=9: 1.1038e-05 1.1038e-05
g=0.3: Gamma*nu^3 from 0.0103 to 0.0103, weak law 0.0101
d state n=10, W cut off at r=20..40: width ratio 1.00042
l  mu(n=10)  nu^3 P(r<1)  R_l for W=exp(-r)
0   0.73127   1.0039e-01   1.1271e-01
1   0.23295   2.0431e-01   2.5685e-01
2   0.00565   6.3053e-04   1.5462e-02
3   0.00011   9.4588e-07   5.5003e-04
4   0.00000   5.8699e-10   1.1213e-05
S at L=5: quadrature 4.518642, formula 4.518642
l  R_l for W=1/r^2  R_(l+1)/R_l  exp(-2 dS)  1/(1+k^2L^2)
1    7.3603e-01       0.09743     0.13908     0.13793
2    7.1709e-02       0.07045     0.07588     0.07547
3    5.0523e-03       0.04707     0.04723     0.04706
4    2.3783e-04       0.03213     0.03208     0.03200
5    7.6406e-06       0.02319     0.02316     0.02312
6    1.7717e-07       0.01750     0.01749     0.01747
PASS
```
